Weak-drive spectrum of a cavity with one colour centre: a deep dip without split poles

PROBLEM

A diamond nanobeam carries one optical cavity mode and one silicon-vacancy (SiV) centre. A laser enters through mirror 1, and a detector records the light that leaves through mirror 2. The device is treated as a model: the centre is a two-level emitter with one optical transition, tuned to the cavity frequency. The parameters below are assumed values for this model, not measured properties of an SiV centre or of diamond.

Assumed data
• total energy decay rate of the cavity: κ/2π = 60 GHz
• part of κ through mirror 1: κ₁/2π = 24 GHz
• part of κ through mirror 2: κ₂/2π = 24 GHz
• population decay rate of the emitter: γ/2π = 0.1 GHz
• coupling between emitter and mode: g/2π = 12 GHz
• photon energy of the laser: 1.7 eV

The rest of κ is loss by scattering and absorption, κ_L = κ − κ₁ − κ₂. The emitter has no pure dephasing, and no thermal photons enter.

Find
(a) the cooperativity C and the transmission on resonance, relative to the empty cavity;
(b) the poles of the transmission amplitude, and whether they are split in frequency;
(c) the position and height of the transmission maxima;
(d) where the photons go on resonance;
(e) the laser power at which the calculated emitter population reaches 1 %;
(f) what changes when a second, identical centre couples to the same mode.

CONVENTIONS

All rates in the formulas are angular, in rad/s; a value in GHz is the rate divided by 2π. κ and γ are decay rates of energy and population, so the amplitudes decay at κ/2 and γ/2. Fields vary as exp(−iωt). The laser frequency is ω, the cavity frequency ωc and the emitter frequency ωa. The detunings are Δc = ω − ωc and Δa = ω − ωa.

The incoming amplitude β is scaled so that |β|² = F is the photon flux in photons per second. Its unit is therefore s^(−1/2), while the cavity amplitude α has no unit and |α|² is a photon number.

The derivation is made for N identical centres with equal coupling g, because part (f) needs N = 2. Parts (a) to (e) use N = 1.

SOLUTION

Step 1. Equations of motion

In the rotating-wave approximation the Hamiltonian of mode and emitters is

H = ħωc a†a + ħωa Σ σⱼ†σⱼ + ħg Σ (a†σⱼ + σⱼ†a).

Here a removes a photon from the mode, and σⱼ takes emitter j from its excited to its ground state. The operators obey [a, a†] = 1 and [σⱼ, σⱼ†] = 1 − 2σⱼ†σⱼ.

Each mirror couples the mode to an outside channel with a frequency-independent rate. Input-output theory then adds the damping −(κ/2)a and the drive −√κ₁ β, and it gives the outgoing field at mirror m as

(outgoing) = (incoming) + √κₘ a.

In the frame that rotates at ω, let α be the mean of a and sⱼ the mean of σⱼ. Then

dα/dt = −(κ/2 − iΔc) α − ig Σ sⱼ − √κ₁ β
dsⱼ/dt = −(γ/2 − iΔa) sⱼ − ig ⟨(1 − 2σⱼ†σⱼ) a⟩.

The last mean value contains the saturation of the emitter. The weak-drive limit removes it, as follows. Without drive the steady state has no excitation. Each excitation in the state costs one factor of β in its amplitude. The product σⱼ†σⱼa needs two excitations on one side of the density matrix and one on the other, so its mean starts at third order in β. To first order,

dsⱼ/dt = −(γ/2 − iΔa) sⱼ − ig α.

Step 2. Transmission amplitude

In the steady state both time derivatives vanish. The emitter equation gives

sⱼ = −ig α / (γ/2 − iΔa).

Insert this N times into the cavity equation:

α = −√κ₁ β / [κ/2 − iΔc + N g²/(γ/2 − iΔa)].

No light enters at mirror 2, so the outgoing amplitude there is √κ₂ α. Division by β gives the transmission amplitude

t = −√(κ₁κ₂) / [κ/2 − iΔc + N g²/(γ/2 − iΔa)].

The emitters thus add a frequency-dependent term to the cavity damping. Every term in the bracket is a rate, and so is √(κ₁κ₂), so t has no unit.

Step 3. Part (a): cooperativity and resonant transmission

For the empty cavity on resonance, g = 0 and Δc = 0, which gives

T₀ = 4κ₁κ₂/κ² = 4 × 24 GHz × 24 GHz / (60 GHz)² = 0.640.

With the emitters present and Δc = Δa = 0, the bracket becomes

κ/2 + 2N g²/γ = (κ/2)(1 + C), with C = 4N g²/(κγ).

Hence

T/T₀ = 1/(1 + C)².

The factors 2π cancel in C. For one centre,

C = 4 × (12 GHz)² / (60 GHz × 0.1 GHz) = 96
T/T₀ = 1.06 × 10⁻⁴, or -39.7 dB.

The transmission at the centre of the line falls by this factor when the emitter is coupled.

Step 4. Part (b): poles

Set ωc = ωa and write Δ for the common detuning. Multiplying numerator and denominator of t by γ/2 − iΔ gives the denominator

D(Δ) = (κ/2 − iΔ)(γ/2 − iΔ) + N g².

A pole is a complex Δ at which D = 0. Such a Δ also describes the free motion after the laser is switched off, when the amplitudes vary as exp(−iΔt) in a frame at the common resonance frequency. Its real part is an oscillation frequency, and minus its imaginary part is an amplitude decay rate.

Expanding D = 0 and changing the sign gives

Δ² + i(κ + γ)Δ/2 − κγ/4 − N g² = 0.

Under the root of the quadratic formula stands N g² + κγ/4 − (κ + γ)²/16, which equals N g² − (κ − γ)²/16. The poles are therefore

Δ± = ±√[N g² − (κ − γ)²/16] − i(κ + γ)/4.

The vacuum Rabi splitting is here taken as the difference of the real parts of the two poles. For κ > γ it is nonzero when

√N g > (κ − γ)/4.

The right side is 15.0 GHz, and the left side is 12 GHz for one centre. The condition fails. This is what the text calls the bad-cavity regime: the root is imaginary, and both poles lie on the negative imaginary axis, at Δ = −iλ₊ and Δ = −iλ₋ with

λ± = (κ + γ)/4 ± √[(κ − γ)²/16 − g²].

The numbers are
• λ₊/2π = 24.0 GHz, amplitude decay time 1/λ₊ = 6.64 ps
• λ₋/2π = 6.07 GHz, amplitude decay time 1/λ₋ = 26.2 ps

The vacuum Rabi splitting is zero. After switch-off the cavity amplitude is a sum of two real exponentials, without a periodic exchange of energy between mode and emitter.

Step 5. The dip as interference

A large C and unsplit poles are compatible, and partial fractions show how. With t₀ the resonant amplitude of the empty cavity,

t/t₀ = A₊/(λ₊ − iΔ) + A₋/(λ₋ − iΔ)

A₊ = (κ/2)(λ₊ − γ/2)/(λ₊ − λ₋)
A₋ = −(κ/2)(λ₋ − γ/2)/(λ₊ − λ₋).

The signs follow from two relations. The product (λ₊ − γ/2)(λ₋ − γ/2) equals g², and the sum of the two factors equals (κ − γ)/2. Both are positive, so each factor is positive. Hence A₊ > 0 and A₋ < 0.

The spectrum consists of two lines with the same centre frequency, different widths and opposite signs. At Δ = 0 they contribute

A₊/λ₊ = 1.6709 and A₋/λ₋ = -1.6606.

Their sum is 0.0103, which is 1/(1 + C). The dip is this cancellation.

Step 6. Part (c): transmission maxima

Let G = N g² and x = Δ². The squared modulus of the amplitude is

T/T₀ = (κ²/4)(x + γ²/4) / {(G + κγ/4 − x)² + x(κ + γ)²/4}.

Replace x by y = x + γ²/4. The denominator becomes y² + by + c, with

b = (κ² − γ²)/4 − 2G
c = G[G + γ(κ + γ)/2].

Thus

T/T₀ = (κ²/4) / (y + b + c/y).

For positive y the sum y + c/y is smallest at y = √c, where it equals 2√c. The maxima therefore lie at

Δ_max = ±√(√c − γ²/4)

and their height is

T_max/T₀ = (κ²/4) / (2√c + b).

This requires √c > γ²/4. Since √c > G, the condition g > γ/2 is sufficient, and the data satisfy it.

For one centre,
• Δ_max/2π = ±12.06 GHz
• separation of the maxima: 24.12 GHz
• T_max/T₀ = 0.9967

For comparison, 2g/2π = 24 GHz. The separation of the maxima lies within one per cent of this value, although the poles have no frequency splitting at all. Two maxima in transmission therefore do not prove that the poles are split. The condition of Step 4 decides this when κ, γ and g are known.

Step 7. Part (d): photon budget on resonance

At mirror 1 the outgoing amplitude is β + √κ₁ α. With α = −2√κ₁ β/[κ(1 + C)], the reflected fraction is

R = [1 − 2κ₁/(κ(1 + C))]².

The transmitted fraction is T₀/(1 + C)². Cavity loss removes κ_L|α|² photons per second, which is the fraction

L = 4κ₁κ_L / [κ²(1 + C)²].

The emitter removes γP photons per second, where P is its excited population. To second order in β, the part of the state with one excitation is set by the first-order amplitudes α and s. Decay from states with two excitations refills it at fourth order. Hence P = |s|², with s = −2ig α/γ on resonance. The scattered fraction is

S = γ|s|²/F = 4κ₁C / [κ(1 + C)²].

The numbers are
• reflected: 0.98357
• transmitted: 0.00007
• lost in the cavity: 0.00003
• scattered by the emitter: 0.01632

Before rounding, the four fractions add up to 1. This checks the relative sign of the drive term and the outgoing field, since a wrong sign would make the reflected fraction larger than 1.

With these data most of the light that the dip removes from transmission is reflected. The empty cavity reflects the fraction (1 − 2κ₁/κ)² = 0.0400, and the coupled cavity reflects 0.984.

Step 8. Part (e): power for the chosen population

The fraction S gives the population directly:

P = S F/γ.

Before this is used for a whole frequency scan, the detuning with the largest population has to be found. From Step 2, |s|² = g²κ₁F/|D|². In the bad-cavity regime

|D|² = (Δ² + λ₊²)(Δ² + λ₋²),

which grows with |Δ|. The population is therefore largest at Δ = 0, in the middle of the dip. A flux chosen there keeps the calculated population at or below the chosen value during the whole scan.

For P = 1 % the flux is

F = Pγ/S = 3.85 × 10⁸ photons per second.

Multiplication by the photon energy of 1.7 eV gives the laser power in the mode that enters mirror 1:

power = 105 pW.

The photon number in the cavity is |α|² = (4κ₁F/κ²)(T/T₀). It is largest at the transmission maxima, where it reaches 0.00163 at this flux. This is below the emitter population at the centre of the dip, so the emitter sets the tighter limit when both are held to the same ceiling.

Step 9. Part (f): a second centre

The condition of Step 4, solved for the number of centres, reads

N > (κ − γ)²/(16g²) = 1.56.

One centre does not meet it, and two centres do. For N = 2 the poles are

Δ±/2π = ±7.98 GHz − i × 15.0 GHz.

The vacuum Rabi splitting is now 16.0 GHz. The transmission maxima lie farther apart, at a separation of 34.03 GHz. The damping enters the two quantities differently, so the distance between maxima must not be inserted as the distance between poles.

The cooperativity doubles to C = 192, and the resonant transmission becomes T/T₀ = 2.68 × 10⁻⁵.

RESULTS

One centre
• C = 96
• T/T₀ on resonance = 1.06 × 10⁻⁴
• splitting of the poles: 0 GHz
• separation of the maxima: 24.12 GHz

Two centres
• C = 192
• T/T₀ on resonance = 2.68 × 10⁻⁵
• splitting of the poles: 16.0 GHz
• separation of the maxima: 34.03 GHz

The cooperativity and the splitting condition answer different questions. C = 4N g²/(κγ) sets the depth of the dip, and it grows without bound when γ goes to zero at fixed κ and g. The splitting condition then tends to √N g > κ/4, which a small γ cannot satisfy by itself. For √N g < κ/4, a sufficiently narrow emitter line thus gives a deep dip while the poles remain unsplit.

These results hold for weak coherent drive, identical centres in resonance with the mode, frequency-independent mirror coupling, no pure dephasing and no thermal photons.